# Inverse problem: what critical thicknesses of InGaN on c-plane GaN say about the energy-balance model

## The data

Four InGaN films on c-plane GaN have the misfits $f$ and critical thicknesses $h_c$ below. The values are made for this exercise and rounded as data are.

| Wafer | $f$ (%) | $h_c$ (nm) |
|---|---|---|
| A | 0.80 | 150 |
| B | 1.00 | 83 |
| C | 1.40 | 38 |
| D | 2.00 | 14.5 |

The relative standard errors are 4 % in $h_c$ and 1 % in $f$. All errors are independent, between wafers and between the two columns.

The misfit is $f=|a_s-a_f|/a_f$, with $a_s$ the in-plane lattice parameter of the substrate and $a_f$ that of the relaxed film. It is the magnitude of the in-plane strain in a coherent film.

**Task.** Find the power of $f$ that governs the data. Then find the width $w$ over which the model spreads the energy of a dislocation. Give both with errors.

## The model

The film is treated as an isotropic elastic solid with shear modulus $G$ and Poisson ratio $\nu$.

**Strain energy.** The top surface is free, so the normal strain relaxes to $-2\nu f/(1-\nu)$ for in-plane strain $f$. The energy per area is then

$$E_s = 2G\,\frac{1+\nu}{1-\nu}\,f^2h .$$

**Dislocation energy.** A screw dislocation with Burgers vector of length $b$ has shear strain $b/(2\pi r)$ at distance $r$. Integrating the energy density from $r=b$ to $r=h$ gives the energy per length

$$\int_b^h \frac G2\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr=\frac{Gb^2}{4\pi}\ln\frac hb .$$

The model spreads this energy over a fixed width $w$, so the energy per area is $E_d=Gb^2\ln(h/b)/(4\pi w)$. The criterion compares two energies; it does not ask how much strain the line relieves.

**Balance.** Setting $E_s=E_d$ at $h=h_c$ cancels $G$:

$$h_c=\frac{1-\nu}{1+\nu}\,\frac{b^2}{8\pi w f^2}\,\ln\frac{h_c}{b}. \qquad (1)$$

The People–Bean choice for a cubic crystal with lattice parameter $a$ is $w=2\sqrt2\,a$, which gives

$$h_c=\frac{1-\nu}{1+\nu}\,\frac{b^2}{16\pi\sqrt2\,a f^2}\,\ln\frac{h_c}{b}.$$

With $b=a/\sqrt2$ this width equals $4b$. For the hexagonal film we leave $w$ free and compare $w/b$ with 4.

**Which root?** Write $L=\ln(h_c/b)$ and $q=h_c/L$. Since $dq/dh_c=(L-1)/L^2$, $q$ has its minimum $eb$ at $h_c=eb$, where $e$ is the base of natural logarithms. Equation (1) has a root if its prefactor of the logarithm is at least $eb$. We take the larger root, above which the strain energy exceeds the dislocation energy.

## The competing law

Equilibrium theory asks instead when the first dislocations lower the total energy. Take three arrays of edge dislocations, with line directions $\pi/3$ apart, spacing $p$ and Burgers vectors in the interface, perpendicular to the lines. Together they relieve an equal biaxial strain $3b/(2p)$. Let $T$ be the energy per length of a line, and neglect interactions between lines. With $M=2G(1+\nu)/(1-\nu)$,

$$E=Mh\left(f-\frac{3b}{2p}\right)^2+\frac{3T}{p}.$$

The derivative with respect to $1/p$ vanishes at $1/p=0$ when $Mhfb=T$. For an edge line with the same cut-offs, $T=Gb^2\ln(h/b)/[4\pi(1-\nu)]$, so

$$h_{eq}=\frac{b}{8\pi(1+\nu)f}\,\ln\frac{h_{eq}}{b}. \qquad (2)$$

Thus $q\propto f^{-2}$ in (1) and $q\propto f^{-1}$ in (2). Replacing the fixed $w$ in (1) by $(1-\nu)b/f$ turns it into (2): the fixed width is the source of the extra power of $1/f$.

## Step 1: the exponent

We assume $b=$ 0.32 nm with a relative error of 1 %, and $\nu=$ 0.25 with an error of 0.03. Both are parameters of the model film.

Fit $\ln q=\text{const}-n\ln f$ with equal weights. Let $d_i$ be the deviation of $\ln f_i$ from its mean over the wafers. Least squares gives

$$n=-\frac{\sum_i d_i\ln q_i}{\sum_i d_i^2}.$$

Fitting $\ln h_c$ directly would mix in the logarithm. From $\ln q=\ln h_c-\ln L$,

$$\frac{d\ln q}{d\ln h_c}=1-\frac1L ,$$

so model (1) has the local slope $d\ln h_c/d\ln f=-2/(1-1/L)$, steeper than $-2$ on the larger root.

**Error.** An error in $h_c$ enters $\ln q$ with the factor $1-1/L$. An error in $\ln f$ shifts a point off the line by $n$ times itself; we put $n=2$ there. With relative errors $s_h$ and $s_f$,

$$s_i^2=\left(1-\frac1{L_i}\right)^2s_h^2+4s_f^2,\qquad
\sigma_n=\frac{\sqrt{\sum_i d_i^2s_i^2}}{\sum_i d_i^2}.$$

The result is $n=$ 2.01 ± 0.054. The value 2 lies within one standard error, while 1 lies 19 standard errors away. The Poisson ratio does not enter $n$, and raising $b$ by its standard error changes $n$ by −0.0011.

Equation (2) also fails in another way at wafer D. Its prefactor is 1.59 $b$, below $eb$, so it has no root there.

## Step 2: the width

Now fix $n=2$ and solve (1) for the width wafer by wafer:

$$w_i=\frac{1-\nu}{1+\nu}\,\frac{b^2}{8\pi f_i^2q_i}.$$

| Wafer | $q$ (nm) | $w_i$ (nm) | $s_i$ (%) |
|---|---|---|---|
| A | 24.4 | 1.57 | 3.9 |
| B | 14.9 | 1.64 | 3.8 |
| C | 7.95 | 1.57 | 3.7 |
| D | 3.80 | 1.61 | 3.6 |

The estimate $w$ is the geometric mean of the four values. The squared deviations of $\ln w_i$ from $\ln w$, each divided by $s_i^2$, sum to 0.94. This is below 3, the number of degrees of freedom.

**Random error.** The four errors are independent, so the mean of the logarithms has the error $s_w=\frac14\sqrt{\sum_i s_i^2}$, here 1.9 %.

**Common errors.** Errors in $b$ and $\nu$ shift all wafers together and do not average out:

$$\frac{\partial\ln w}{\partial\ln b}=2-\overline{1/L},\qquad
\frac{\partial\ln w}{\partial\nu}=-\frac{2}{1-\nu^2},$$

where the bar is the mean over the wafers. They contribute 1.8 % and 6.4 %. Taking all three as independent and adding them in quadrature,

$$w = \text{1.59 ± 0.11 nm}.$$

The Poisson ratio makes the largest contribution, so further wafers would reduce the smaller, random part.

For $w/b$ the sensitivity to $\ln b$ drops to $1-\overline{1/L}$. This gives $w/b=$ 4.98 ± 0.33, which is 2.9 standard errors above 4. Under the assumed $b$ and $\nu$, the data favour a width larger than the cubic choice.

## Step 3: predict a new wafer

Take a film with $f=$ 1.20 %, treated as free of error. Insert the fitted $w$ in (1) and solve

$$e^{L}=\frac{1-\nu}{1+\nu}\,\frac{b}{8\pi wf^2}\,L$$

for the root with $L>1$. Then $h_c=be^L$.

The fitted $w$ is proportional to $(1-\nu)/(1+\nu)$, so $\nu$ cancels from the prediction. Differentiating the balance gives the relative error

$$\frac{\sigma_h}{h_c}=\frac{\sqrt{s_w^2+\left(\overline{1/L}-1/L\right)^2s_b^2}}{1-1/L},$$

with $s_b$ the relative error of $b$. The prediction is $h_c=$ 54.8 ± 1.3 nm. Its relative error is smaller than that of $w$: the data fix the combination of parameters that sets the thickness better than they fix the width itself.